# Why an ALD supercycle's pulse ratio is not its cation ratio: test program

```python
"""
Result under test: the cation ratio of a film grown by atomic-layer-deposition
supercycles is the ratio of net atoms kept per supercycle, not the pulse ratio.
For m zinc cycles followed by n aluminium cycles, in the periodic state,
  N_Zn = m*zn_on_zn + (zn_on_al - zn_on_zn)*E/q_zn - zn_lost*E/q_al
  N_Al = n*al_on_al + (al_on_zn - al_on_al)*E/q_al
  E = (1-r_zn**m)*(1-r_al**n)/(1-r_zn**m*r_al**n),  r = 1-q
x_on_y  : cations x deposited per nm2 by one cycle on a surface of type y
zn_lost : zinc removed per nm2 of zinc-type surface by one aluminium cycle
q_zn    : fraction of aluminium-type area turned zinc-type by one zinc cycle
q_al    : fraction of zinc-type area turned aluminium-type by one Al cycle
E       : fraction of the surface that changes type and back per supercycle
Patterns are strings: Z is a zinc cycle, A is an aluminium cycle.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def closed_form(m, n, p):
    rz, ra = (1 - p["q_zn"]) ** m, (1 - p["q_al"]) ** n
    E = (1 - rz) * (1 - ra) / (1 - rz * ra)
    zn = (m * p["zn_on_zn"] + (p["zn_on_al"] - p["zn_on_zn"]) * E / p["q_zn"]
          - p["zn_lost"] * E / p["q_al"])
    al = n * p["al_on_al"] + (p["al_on_zn"] - p["al_on_al"]) * E / p["q_al"]
    return zn, al, E


def iterate(pattern, p, start=0.0, settle=60, counted=1):
    """Cycle-by-cycle bookkeeping; also returns zinc uptake of each Z cycle."""
    s, zn, al, uptakes = start, 0.0, 0.0, []
    for period in range(settle + counted):
        if period == settle:
            zn, al, uptakes = 0.0, 0.0, []
        for pulse in pattern:
            if pulse == "Z":
                gain = p["zn_on_zn"] * (1 - s) + p["zn_on_al"] * s
                zn += gain
                uptakes.append(gain)
                s -= p["q_zn"] * s
            else:
                al += p["al_on_zn"] * (1 - s) + p["al_on_al"] * s
                zn -= p["zn_lost"] * (1 - s)
                s += p["q_al"] * (1 - s)
    return zn / counted, al / counted, uptakes


def count_atoms(pattern, p, periods, rng, sites=100000, settle=4):
    """Random sites of 0.1 nm2, each taking or losing whole atoms."""
    area = 0.1
    is_al = np.zeros(sites, dtype=bool)
    zn = al = turned = 0
    for period in range(settle + periods):
        if period == settle:
            zn = al = turned = 0
        for pulse in pattern:
            u = rng.random(sites)
            if pulse == "Z":
                chance = np.where(is_al, p["zn_on_al"], p["zn_on_zn"]) * area
                zn += np.count_nonzero(u < chance)
                is_al = is_al & ~(u < p["q_zn"])
            else:
                chance = np.where(is_al, p["al_on_al"], p["al_on_zn"]) * area
                al += np.count_nonzero(u < chance)
                lost = ~is_al & (rng.random(sites) < p["zn_lost"] * area)
                zn -= np.count_nonzero(lost)
                change = ~is_al & (u < p["q_al"])
                turned += np.count_nonzero(change)
                is_al = is_al | change
    total_area = sites * area * periods
    return zn / total_area, al / total_area, turned / (sites * periods)


def percent_al(zn, al):
    return 100 * al / (zn + al)


# Rough typical inputs of the binary films near 450 K
gpc_zno, gpc_alumina = 0.19, 0.10          # nm per cycle
rho_zno, rho_alumina = 5.6, 3.0            # g/cm3
W = {"Zn": 65.38, "Al": 26.982, "O": 15.999, "C": 12.011, "H": 1.008}
zn_per_nm3 = rho_zno * const.N_A / (W["Zn"] + W["O"]) * 1e-21
al_per_nm3 = (2 * rho_alumina * const.N_A
              / (2 * W["Al"] + 3 * W["O"]) * 1e-21)
par = dict(zn_on_zn=zn_per_nm3 * gpc_zno, al_on_al=al_per_nm3 * gpc_alumina,
           zn_on_al=3.0, al_on_zn=5.0, zn_lost=1.5, q_zn=0.5, q_al=0.8)
rng = np.random.default_rng(12)

# Closed form against bookkeeping, random parameters and block lengths
for trial in range(100):
    names = ["zn_on_zn", "al_on_al", "zn_on_al", "al_on_zn", "zn_lost"]
    trial_par = {name: rng.uniform(0.5, 9) for name in names}
    trial_par.update(q_zn=rng.uniform(0.2, 1), q_al=rng.uniform(0.2, 1))
    m, n = (int(v) for v in rng.integers(1, 8, 2))
    direct = iterate("Z" * m + "A" * n, trial_par)
    assert np.allclose(direct[:2], closed_form(m, n, trial_par)[:2],
                       rtol=0, atol=1e-8)

# Closed form against counted atoms; tolerance covers sampling noise
counted = {}
for m, n, periods in [(19, 1, 20), (3, 2, 40)]:
    counted[m, n] = count_atoms("Z" * m + "A" * n, par, periods, rng)
    assert np.allclose(counted[m, n], closed_form(m, n, par), rtol=0.006)

# Any pulse order: yields follow from the counted converted area alone
irregular = "ZZAZAAZZZA"
zn_i, al_i, E_i = count_atoms(irregular, par, 50, rng)
zn_rule = (6 * par["zn_on_zn"]
           + (par["zn_on_al"] - par["zn_on_zn"]) * E_i / par["q_zn"]
           - par["zn_lost"] * E_i / par["q_al"])
al_rule = (4 * par["al_on_al"]
           + (par["al_on_zn"] - par["al_on_al"]) * E_i / par["q_al"])
assert abs(zn_i / zn_rule - 1) < 0.008 and abs(al_i / al_rule - 1) < 0.008

# Decay of a disturbance of the surface state, seen in the zinc yield
limit = iterate("ZZZAA", par)[0]
first = iterate("ZZZAA", par, start=1.0, settle=0)[0] - limit
second = iterate("ZZZAA", par, start=1.0, settle=1)[0] - limit
decay = (1 - par["q_zn"]) ** 3 * (1 - par["q_al"]) ** 2
# the first supercycle also carries the zinc loss, linear in the same state
assert abs(second / first - decay) < 1e-8

# Main example, 19 zinc cycles and 1 aluminium cycle
m = 19
zn, al, uptakes = iterate("Z" * m + "A", par)
E = closed_form(m, 1, par)[2]
x_true = percent_al(zn, al)
x_pulse = 100 / (m + 1)
x_mix = percent_al(m * par["zn_on_zn"], par["al_on_al"])
x_thick = percent_al(m * gpc_zno, gpc_alumina)
assert abs(x_true - x_pulse) > 1 and abs(x_true - x_mix) > 0.5

# One aluminium cycle after a long zinc block: binary Al yield drops out
changed = dict(par, al_on_al=par["zn_on_zn"])
x_equal_binary = percent_al(*iterate("Z" * m + "A", changed)[:2])
assert abs(x_equal_binary - x_true) < 1e-4
deficit = ((par["zn_on_zn"] - par["zn_on_al"]) * par["q_al"] / par["q_zn"]
           + par["zn_lost"])
assert abs(m * par["zn_on_zn"] - zn - deficit) < 1e-3

# Equality with the pulse ratio needs equal mean net yields
al_needed = zn / m
x_matched = percent_al(*iterate("Z" * m + "A",
                                dict(par, al_on_zn=al_needed))[:2])
assert abs(x_matched - x_pulse) < 1e-4

# Same pulse ratio, longer blocks
x_block = {}
for k in (1, 2, 5, 100, 200):
    x_block[k] = percent_al(*iterate("Z" * (m * k) + "A" * k, par,
                                     settle=4)[:2])
assert abs(200 * (x_block[200] - x_mix) / (100 * (x_block[100] - x_mix))
           - 1) < 0.02

# Design for a target aluminium fraction with one aluminium cycle
target = 0.05
m_design = ((par["al_on_zn"] * (1 - target) / target + deficit)
            / par["zn_on_zn"])
scan = {j: percent_al(*iterate("Z" * j + "A", par)[:2]) for j in range(2, 40)}
m_best = min(scan, key=lambda j: abs(scan[j] - 100 * target))
assert m_best == round(m_design)
m_mix = round(par["al_on_al"] * (1 - target) / target / par["zn_on_zn"])

# Dose saturation: gas flux and first-order site filling
temperature, pressure_torr, pulse_s, sticking = 450.0, 0.1, 0.05, 5e-3
mass_dez = W["Zn"] + 4 * W["C"] + 10 * W["H"]
mass_tma = W["Al"] + 3 * W["C"] + 9 * W["H"]


def unfilled(mass_u, capacity):
    mass, kT = mass_u * const.atomic_mass, const.k * temperature
    pressure = pressure_torr * const.torr
    flux = pressure / np.sqrt(2 * np.pi * mass * kT) * 1e-18
    scale = np.sqrt(kT / mass)
    mean_v = scale * quad(lambda w: w * np.exp(-w * w / 2)
                          / np.sqrt(2 * np.pi), 0, 12)[0]
    assert abs(pressure / kT * mean_v * 1e-18 / flux - 1) < 1e-7
    rate = flux * sticking / capacity
    left = np.exp(-rate * pulse_s)
    path = solve_ivp(lambda t, y: rate * (1 - y), (0, pulse_s), [0.0],
                     rtol=1e-9, atol=1e-12)
    assert abs(1 - path.y[0, -1] - left) < 1e-7
    return flux, left


flux_dez, left_dez = unfilled(mass_dez, par["zn_on_zn"])
flux_tma, left_tma = unfilled(mass_tma, par["al_on_zn"])


def x_with(**changes):
    return percent_al(*iterate("Z" * m + "A", dict(par, **changes))[:2])


x_dose = x_with(zn_on_zn=par["zn_on_zn"] * (1 - left_dez),
                zn_on_al=par["zn_on_al"] * (1 - left_dez),
                al_on_zn=par["al_on_zn"] * (1 - left_tma))
drift_K, slope = 10.0, -0.002
x_drift = x_with(al_on_zn=par["al_on_zn"] * (1 + slope * drift_K))
parasitic = 0.02
x_purge = percent_al(zn + m * parasitic * par["zn_on_zn"], al)
q_slow = 0.35
x_slow = x_with(q_zn=q_slow)
al_loss = 0.2
x_loss = percent_al(zn, al - al_loss)
x_density = x_with(zn_on_zn=1.05 * par["zn_on_zn"])
x_start = percent_al(*iterate("Z" * m + "A", par, start=1.0, settle=0,
                              counted=20)[:2])

print(f"growth per cycle ZnO, Al2O3: {gpc_zno:.2f}, {gpc_alumina:.2f} nm")
print(f"film density ZnO, Al2O3: {rho_zno:.1f}, {rho_alumina:.1f} g/cm3")
print(f"cation density Zn, Al: {zn_per_nm3:.2f}, {al_per_nm3:.2f} nm^-3")
print(f"Zn per cycle on ZnO: {par['zn_on_zn']:.3f} nm^-2")
print(f"Al per cycle on Al2O3: {par['al_on_al']:.3f} nm^-2")
print(f"Zn per cycle on Al2O3 (chosen): {par['zn_on_al']:.2f} nm^-2")
print(f"Al per cycle on ZnO (chosen): {par['al_on_zn']:.2f} nm^-2")
print(f"Zn lost per Al cycle on ZnO (chosen): {par['zn_lost']:.2f} nm^-2")
print(f"conversion fractions q_Zn, q_Al: {par['q_zn']}, {par['q_al']}")
print(f"19:1 converted area fraction E: {E:.4f}")
print("19:1 Zn uptake in Zn cycles 1-5: "
      + ", ".join(f"{v:.3f}" for v in uptakes[:5]) + " nm^-2")
print(f"19:1 zinc deficit D: {deficit:.3f} nm^-2")
print(f"19:1 net Zn per supercycle: {zn:.2f} nm^-2 = {zn*1e14:.3e} cm^-2")
print(f"19:1 net Al per supercycle: {al:.3f} nm^-2 = {al*1e14:.3e} cm^-2")
print(f"19:1 counted atoms Zn, Al: {counted[19, 1][0]:.2f}, "
      f"{counted[19, 1][1]:.3f} nm^-2")
print(f"19:1 Al fraction from pulses: {x_pulse:.2f} %")
print(f"19:1 Al2O3 fraction of thickness, binary rates: {x_thick:.2f} %")
print(f"19:1 Al fraction from rule of mixtures: {x_mix:.2f} %")
print(f"19:1 true Al cation fraction: {x_true:.2f} %")
print(f"19:1 pulse ratio Al/Zn: {1/m:.4f}; film ratio: {al/zn:.4f}")
print(f"19:1 Al fraction if binary yields were equal: {x_equal_binary:.2f} %")
print(f"Al yield on ZnO needed for film = pulse ratio: {al_needed:.3f} nm^-2")
for k in (2, 5, 100):
    print(f"{m*k}:{k} true Al cation fraction: {x_block[k]:.2f} %")
z3, a3, E3 = closed_form(3, 2, par)
print(f"3:2 formula Zn, Al, E: {z3:.3f}, {a3:.3f} nm^-2, {E3:.4f}")
print(f"3:2 counted Zn, Al, E: {counted[3, 2][0]:.3f}, "
      f"{counted[3, 2][1]:.3f} nm^-2, {counted[3, 2][2]:.4f}")
print(f"3:2 decay of disturbance per supercycle: {decay:.4f}")
print(f"irregular order {irregular}: E counted {E_i:.4f}")
print(f"  Zn counted, from E: {zn_i:.3f}, {zn_rule:.3f} nm^-2")
print(f"  Al counted, from E: {al_i:.3f}, {al_rule:.3f} nm^-2")
print(f"design target {100*target:.0f} % Al: m = {m_design:.2f}")
print(f"  integer m = {m_best} gives {scan[m_best]:.2f} % Al")
print(f"  rule of mixtures picks m = {m_mix}, gives {scan[m_mix]:.2f} % Al")
print(f"dose: {pressure_torr} Torr, {pulse_s} s, {temperature:.0f} K, "
      f"sticking {sticking}")
print(f"flux Zn, Al precursor: {flux_dez:.3e}, {flux_tma:.3e} nm^-2 s^-1")
print(f"unfilled after pulse Zn, Al: {100*left_dez:.2f}, "
      f"{100*left_tma:.4f} %")
print("Al fraction of the 19:1 film with one neglected effect added:")
print(f"  incomplete saturation: {x_dose:.3f} % (base {x_true:.3f} %)")
print(f"  {drift_K:.0f} K drift, Al yield {100*slope:.1f} %/K: "
      f"{x_drift:.3f} %")
print(f"  parasitic Zn growth {100*parasitic:.0f} %: {x_purge:.3f} %")
print(f"  slower recovery, q_Zn = {q_slow}: {x_slow:.3f} %")
print(f"  Al loss of {al_loss} nm^-2 per supercycle: {x_loss:.3f} %")
print(f"  ZnO density 5 % higher: {x_density:.3f} %")
print(f"  20 supercycles begun on Al2O3: {x_start:.3f} %")
print("no test failed")
```

Printed output:

```
growth per cycle ZnO, Al2O3: 0.19, 0.10 nm
film density ZnO, Al2O3: 5.6, 3.0 g/cm3
cation density Zn, Al: 41.44, 35.44 nm^-3
Zn per cycle on ZnO: 7.874 nm^-2
Al per cycle on Al2O3: 3.544 nm^-2
Zn per cycle on Al2O3 (chosen): 3.00 nm^-2
Al per cycle on ZnO (chosen): 5.00 nm^-2
Zn lost per Al cycle on ZnO (chosen): 1.50 nm^-2
conversion fractions q_Zn, q_Al: 0.5, 0.8
19:1 converted area fraction E: 0.8000
19:1 Zn uptake in Zn cycles 1-5: 3.975, 5.924, 6.899, 7.386, 7.630 nm^-2
19:1 zinc deficit D: 9.298 nm^-2
19:1 net Zn per supercycle: 140.30 nm^-2 = 1.403e+16 cm^-2
19:1 net Al per supercycle: 5.000 nm^-2 = 5.000e+14 cm^-2
19:1 counted atoms Zn, Al: 140.30, 5.000 nm^-2
19:1 Al fraction from pulses: 5.00 %
19:1 Al2O3 fraction of thickness, binary rates: 2.70 %
19:1 Al fraction from rule of mixtures: 2.31 %
19:1 true Al cation fraction: 3.44 %
19:1 pulse ratio Al/Zn: 0.0526; film ratio: 0.0356
19:1 Al fraction if binary yields were equal: 3.44 %
Al yield on ZnO needed for film = pulse ratio: 7.384 nm^-2
38:2 true Al cation fraction: 2.98 %
95:5 true Al cation fraction: 2.58 %
1900:100 true Al cation fraction: 2.33 %
3:2 formula Zn, Al, E: 13.809, 8.624 nm^-2, 0.8442
3:2 counted Zn, Al, E: 13.803, 8.622 nm^-2, 0.8441
3:2 decay of disturbance per supercycle: 0.0050
irregular order ZZAZAAZZZA: E counted 1.8934
  Zn counted, from E: 25.234, 25.237 nm^-2
  Al counted, from E: 17.620, 17.622 nm^-2
design target 5 % Al: m = 13.25
  integer m = 13 gives 5.10 % Al
  rule of mixtures picks m = 9, gives 7.51 % Al
dose: 0.1 Torr, 0.05 s, 450 K, sticking 0.005
flux Zn, Al precursor: 1.490e+05, 1.950e+05 nm^-2 s^-1
unfilled after pulse Zn, Al: 0.88, 0.0058 %
Al fraction of the 19:1 film with one neglected effect added:
  incomplete saturation: 3.471 % (base 3.441 %)
  10 K drift, Al yield -0.2 %/K: 3.375 %
  parasitic Zn growth 2 %: 3.372 %
  slower recovery, q_Zn = 0.35: 3.522 %
  Al loss of 0.2 nm^-2 per supercycle: 3.308 %
  ZnO density 5 % higher: 3.286 %
  20 supercycles begun on Al2O3: 3.443 %
no test failed
```
